# Two-Site Chemical Exchange: Coalescence and Fast-Exchange Broadening: a numerical check

```python
"""Two-site chemical exchange of uncoupled spins in free precession.

Result under test: for equal populations and negligible natural width the two
spectral maxima merge at the one-way rate k = pi*dnu/sqrt(2); in fast exchange
the single line is broadened by pA*pB*dw**2/kex.

Symbols: dnu splitting in Hz, dw = 2*pi*dnu = omega_A - omega_B (rad/s),
pA, pB populations, kAB = pB*kex and kBA = pA*kex one-way rates (1/s),
RA, RB transverse relaxation rates (1/s), x = angular frequency measured from
the population-weighted mean, positive towards site A.
"""
import numpy as np
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

dnu = 100.0
dw = 2 * np.pi * dnu
half = dw / 2
pA = 0.8
pB = 1 - pA
pops = np.array([pA, pB])
variance = pA * pB * dw**2


def evolution_matrix(kex, p_a, r_a=0.0, r_b=0.0):
    p_b = 1 - p_a
    return np.array([[1j * p_b * dw - r_a - p_b * kex, p_a * kex],
                     [p_b * kex, -1j * p_a * dw - r_b - p_a * kex]])


def spectrum(x, kex, p_a, r=0.0):
    """Absorption from the numerical inverse of the evolution problem."""
    x = np.atleast_1d(x)
    matrices = (1j * x[:, None, None] * np.eye(2)
                - evolution_matrix(kex, p_a, r, r))
    return (np.linalg.inv(matrices).sum(axis=1)
            @ np.array([p_a, 1 - p_a])).real


def modes(kex, p_a, r_a=0.0, r_b=0.0):
    """Eigenvalues and signal weights, slowest-decaying mode first."""
    values, vectors = np.linalg.eig(evolution_matrix(kex, p_a, r_a, r_b))
    weights = vectors.sum(axis=0) * np.linalg.solve(
        vectors, np.array([p_a, 1 - p_a], dtype=complex))
    order = np.argsort(-values.real)
    return values[order], weights[order]


def merging_kex(shape, p_a, low, high):
    """Bisect on the counted number of maxima of shape(x, kex)."""
    x = np.linspace(-(p_a + 0.1) * dw, (1.1 - p_a) * dw, 2401)

    def split(kex):
        y = shape(x, kex)
        return np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])) >= 2

    assert split(low) and not split(high)
    for _ in range(40):
        middle = (low + high) / 2
        if split(middle):
            low = middle
        else:
            high = middle
    return (low + high) / 2


def full_width_hz(kex, p_a, r=0.0):
    """Full width at half height of a merged line, from the spectrum."""
    def height(x):
        return spectrum(x, kex, p_a, r)[0]
    peak = minimize_scalar(lambda x: -height(x), bounds=(-10, 10),
                           method="bounded", options={"xatol": 1e-8}).x
    level = height(peak) / 2
    right = brentq(lambda x: height(x) - level, peak, peak + 2 * dw)
    left = brentq(lambda x: height(x) - level, peak - 2 * dw, peak)
    return (right - left) / (2 * np.pi)


print(f"Splitting dnu = {dnu:.1f} Hz, dw = {dw:.3f} rad/s")

# Averaging over individually hopping spins against the rate equations.
rng = np.random.default_rng(7)
n_spins, t_end, kex_hop = 200000, 0.004, 800.0
in_b = rng.random(n_spins) < pB
clock = np.zeros(n_spins)
phase = np.zeros(n_spins)
while np.any(clock < t_end):
    leave_rate = np.where(in_b, pA * kex_hop, pB * kex_hop)
    dwell = rng.exponential(size=n_spins) / leave_rate
    step = np.minimum(dwell, t_end - clock)
    phase += np.where(in_b, -pA * dw, pB * dw) * step
    clock = np.where(dwell >= t_end - clock, t_end, clock + step)
    in_b = ~in_b
hopping = np.exp(1j * phase).mean()
solved = (expm(evolution_matrix(kex_hop, pA) * t_end) @ pops).sum()
assert abs(hopping - solved) < 5 / np.sqrt(n_spins)
print(f"Hopping test: pA = {pA:.1f}, kex = {kex_hop:.0f} 1/s, "
      f"t = {1000*t_end:.1f} ms, {n_spins} spins")
print(f"  signal, hopping average = {hopping:.4f} (dimensionless)")
print(f"  signal, rate equations  = {solved:.4f} (dimensionless)")

# Real x,y equations integrated in time, then Fourier transformed.
RA, RB, kex_t = 20.0, 60.0, 300.0


def real_equations(t, m):
    ax, ay, bx, by = m
    kab, kba = pB * kex_t, pA * kex_t
    return [-pB * dw * ay - (RA + kab) * ax + kba * bx,
            pB * dw * ax - (RA + kab) * ay + kba * by,
            pA * dw * by - (RB + kba) * bx + kab * ax,
            -pA * dw * bx - (RB + kba) * by + kab * ay]


times = np.linspace(0, 1, 20001)
track = solve_ivp(real_equations, (0, 1), [pA, 0, pB, 0], method="DOP853",
                  t_eval=times, rtol=1e-10, atol=1e-12).y
signal = track[0] + track[2] + 1j * (track[1] + track[3])
test_x = np.array([-500.0, -200.0, 0.0, 60.0, 125.0, 300.0])
transformed = np.array([simpson(signal * np.exp(-1j * x * times), x=times)
                        for x in test_x])
D = 1j * dw - (RA - RB)
b = kex_t + (pA - pB) * D
s = 1j * test_x + pA * RA + pB * RB
closed = (s + b) / (s**2 + b * s - pA * pB * D**2)
deviation = np.max(abs(transformed - closed)) / np.max(abs(closed))
assert deviation < 1e-5
print(f"Time integration vs closed spectrum: deviation {deviation:.1e}")

# Mode weights and the closed line shape without natural width.
mu, weight = modes(kex_t, pA, RA, RB)
mu = mu + pA * RA + pB * RB
assert np.allclose(weight, [-mu[1] / (mu[0] - mu[1]),
                            mu[0] / (mu[0] - mu[1])], atol=1e-10)
grid = np.linspace(-dw, dw, 301)
shape_formula = kex_t * variance / (
    (grid - pB * dw)**2 * (grid + pA * dw)**2 + kex_t**2 * grid**2)
assert np.allclose(spectrum(grid, kex_t, pA), shape_formula, rtol=1e-9)

# Coalescence for equal populations.
k_formula = np.pi * dnu / np.sqrt(2)
k_counted = merging_kex(lambda x, q: spectrum(x, q, 0.5),
                        0.5, 0.1 * dw, 1.2 * dw) / 2
assert abs(k_counted / k_formula - 1) < 1e-4
print("Equal populations, R = 0, one-way rate k:")
print(f"  coalescence, pi*dnu/sqrt(2)  = {k_formula:.2f} 1/s")
print(f"  coalescence, counted maxima  = {k_counted:.2f} 1/s")
print(f"  kex at coalescence           = {2*k_formula:.2f} 1/s")
for k in (50.0, 100.0, 200.0):
    top = minimize_scalar(lambda x: -spectrum(x, 2 * k, 0.5)[0],
                          bounds=(0, 0.6 * dw), method="bounded",
                          options={"xatol": 1e-8}).x
    separation = top / np.pi
    assert abs(separation / np.sqrt(dnu**2 - 2*k**2/np.pi**2) - 1) < 1e-4
    roots = modes(2 * k, 0.5)[0]
    root_gap = abs(roots[0].imag - roots[1].imag) / (2 * np.pi)
    assert abs(root_gap / np.sqrt(dnu**2 - k**2 / np.pi**2) - 1) < 1e-9
    print(f"  k = {k:.0f} 1/s: maxima {separation:.2f} Hz apart, "
          f"eigenfrequencies {root_gap:.2f} Hz apart")
width_merge = full_width_hz(2 * k_formula, 0.5)
assert abs(width_merge / dnu - 1) < 1e-6
print(f"  full width at coalescence    = {width_merge:.2f} Hz")
for k in (1000.0, 5000.0):
    width = full_width_hz(2 * k, 0.5)
    leading = np.pi * dnu**2 / (2 * k)
    assert abs(width / leading - 1) < 1.5 * (half / (2 * k))**2
    print(f"  k = {k:.0f} 1/s: full width {width:.3f} Hz, "
          f"pi*dnu^2/(2k) = {leading:.3f} Hz")

# Merging of eigenvalues is a different event from merging of maxima.
before = modes(0.99 * dw, 0.5)[0]
after = modes(1.01 * dw, 0.5)[0]
assert abs(before[0].imag - before[1].imag) > 0.1 * dw
assert abs(before[0].real - before[1].real) < 1e-6 * dw
assert abs(after[0].imag - after[1].imag) < 1e-6 * dw
assert abs(after[0].real - after[1].real) > 0.1 * dw
t = 0.003
critical = (expm(evolution_matrix(dw, 0.5) * t) @ [0.5, 0.5]).sum()
assert abs(critical - (1 + half * t) * np.exp(-half * t)) < 1e-10


def absorptive_parts(x, kex):
    roots, weights = modes(kex, 0.5)
    return sum(w.real * (1 / (1j * x - root)).real
               for root, w in zip(roots, weights))


k_absorptive = merging_kex(absorptive_parts, 0.5, 0.1*dw, 0.99*dw) / 2
assert abs(k_absorptive / (np.sqrt(3) * half / 2) - 1) < 1e-4
print(f"  eigenvalues merge at k       = {half:.2f} 1/s")
print(f"  absorptive parts alone merge = {k_absorptive:.2f} 1/s")


# Effect of a common natural relaxation rate on coalescence.
def k_with_relaxation(r):
    def balance(k):
        q = r**2 + 2 * k * r + half**2
        return q * (3*r + 4*k) - 4 * (r + 2*k) * (r + k)**2
    return brentq(balance, 0.1 * half, half, xtol=1e-11)


for r in (2.0, 40.0):
    counted = merging_kex(lambda x, q: spectrum(x, q, 0.5, r),
                          0.5, 0.1 * dw, 1.2 * dw) / 2
    exact = k_with_relaxation(r)
    assert abs(counted / exact - 1) < 1e-4
    print(f"  R = {r:.0f} 1/s: coalescence {exact:.2f} 1/s, "
          f"first order {k_formula - 3*r/8:.2f} 1/s")
slope = (k_with_relaxation(0.1) - k_formula) / 0.1
assert abs(slope + 3 / 8) < 1e-3

# Unequal populations: the minor maximum merges with the dip and vanishes.
w_merge = brentq(lambda w: (1-2*w)**3 - 27*w**2*(pA-pB)**2, 0, 0.5)
kex_unequal = dw * np.sqrt(w_merge)
kex_counted = merging_kex(lambda x, q: spectrum(x, q, pA),
                          pA, 0.1 * dw, 1.2 * dw)
assert abs(kex_counted / kex_unequal - 1) < 1e-4
print(f"Unequal populations pA = {pA:.1f}, pB = {pB:.1f}:")
print(f"  minor maximum vanishes (R = 0), formula kex = {kex_unequal:.2f} 1/s")
print(f"  minor maximum vanishes (R = 0), counted kex = {kex_counted:.2f} 1/s")

# Slow exchange: each line is broadened by the rate of leaving its site.
kex_slow = 20.0
decay = -modes(kex_slow, pA)[0].real
assert np.allclose(decay, [pB * kex_slow, pA * kex_slow], rtol=0.01)
print(f"  kex = {kex_slow:.0f} 1/s: added decay A {decay[0]:.3f}, "
      f"B {decay[1]:.3f} 1/s")

# Fast exchange: broadening, shift, weight of the second mode, width.
kex_fast, R = 1.0e4, 2.0
mu, weight = modes(kex_fast, pA)
rex, rex_leading = -mu[0].real, variance / kex_fast
shift_leading = variance * (pA - pB) * dw / kex_fast**2
assert abs(rex / rex_leading - 1) < 0.005
assert abs(mu[0].imag / shift_leading - 1) < 0.02
assert abs(weight[1].real / (-variance / kex_fast**2) - 1) < 0.02
width = full_width_hz(kex_fast, pA, R)
width_leading = (R + rex_leading) / np.pi
assert abs(width / width_leading - 1) < 0.01
kex_far = 3.0e4
correction = (-modes(kex_far, pA)[0][0].real * kex_far / variance
              - 1) * (kex_far / dw)**2
assert abs(correction + (1 - 5 * pA * pB)) < 5e-3

# The same broadening from the correlation function of the frequency.
hops = np.array([[-pB, pA], [pB, -pA]]) * kex_fast
offsets = np.array([pB, -pA]) * dw


def correlation(time):
    return offsets @ expm(hops * time) @ (offsets * pops)


assert np.isclose(correlation(1 / kex_fast), variance * np.exp(-1))
integral = quad(correlation, 0, 40 / kex_fast, epsabs=1e-8)[0]
assert abs(integral / rex_leading - 1) < 1e-6

# Unequal relaxation rates in fast exchange.
ra, rb, kex_r = 20.0, 420.0, 1.0e6
extra = -modes(kex_r, pA, ra, rb)[0][0].real - (pA * ra + pB * rb)
expected = pA * pB * (dw**2 - (ra - rb)**2) / kex_r
assert abs(extra / expected - 1) < 0.005

print(f"Fast exchange, pA = {pA:.1f}, kex = {kex_fast:.0f} 1/s:")
print(f"  pA*pB*dw^2/kex          = {rex_leading:.4f} 1/s")
print(f"  broadening, eigenvalue  = {rex:.4f} 1/s")
print(f"  correlation integral    = {integral:.4f} 1/s")
print(f"  shift towards A         = {mu[0].imag/(2*np.pi):.4f} Hz")
print(f"  shift, leading formula  = {shift_leading/(2*np.pi):.4f} Hz")
print(f"  second mode weight      = {weight[1].real:.2e} (real part)")
print(f"  full width, R = {R:.0f} 1/s   = {width:.4f} Hz")
print(f"  (R + pA*pB*dw^2/kex)/pi = {width_leading:.4f} Hz")
print("every check passed")
```

Output:

```
Splitting dnu = 100.0 Hz, dw = 628.319 rad/s
Hopping test: pA = 0.8, kex = 800 1/s, t = 4.0 ms, 200000 spins
  signal, hopping average = 0.8087+0.0566j (dimensionless)
  signal, rate equations  = 0.8076+0.0562j (dimensionless)
Time integration vs closed spectrum: deviation 5.8e-10
Equal populations, R = 0, one-way rate k:
  coalescence, pi*dnu/sqrt(2)  = 222.14 1/s
  coalescence, counted maxima  = 222.14 1/s
  kex at coalescence           = 444.29 1/s
  k = 50 1/s: maxima 97.43 Hz apart, eigenfrequencies 98.73 Hz apart
  k = 100 1/s: maxima 89.29 Hz apart, eigenfrequencies 94.80 Hz apart
  k = 200 1/s: maxima 43.52 Hz apart, eigenfrequencies 77.12 Hz apart
  full width at coalescence    = 100.00 Hz
  k = 1000 1/s: full width 16.105 Hz, pi*dnu^2/(2k) = 15.708 Hz
  k = 5000 1/s: full width 3.145 Hz, pi*dnu^2/(2k) = 3.142 Hz
  eigenvalues merge at k       = 314.16 1/s
  absorptive parts alone merge = 272.07 1/s
  R = 2 1/s: coalescence 221.39 1/s, first order 221.39 1/s
  R = 40 1/s: coalescence 206.98 1/s, first order 207.14 1/s
Unequal populations pA = 0.8, pB = 0.2:
  minor maximum vanishes (R = 0), formula kex = 259.91 1/s
  minor maximum vanishes (R = 0), counted kex = 259.91 1/s
  kex = 20 1/s: added decay A 3.998, B 16.002 1/s
Fast exchange, pA = 0.8, kex = 10000 1/s:
  pA*pB*dw^2/kex          = 6.3165 1/s
  broadening, eigenvalue  = 6.3115 1/s
  correlation integral    = 6.3165 1/s
  shift towards A         = 0.0379 Hz
  shift, leading formula  = 0.0379 Hz
  second mode weight      = -6.30e-04 (real part)
  full width, R = 2 1/s   = 2.6456 Hz
  (R + pA*pB*dw^2/kex)/pi = 2.6472 Hz
every check passed
```
